**Retarding sheath: Maxwellian electrons keep their temperature and angular spread**

The program tests that a planar retarding sheath with drop $V$ multiplies the electron flux by $\exp(-V/T)$, with $T$ in eV, and leaves a half-Maxwellian of temperature $T$ at the wall. It integrates Newton's equation through a Child-law potential and asserts the transmitted flux, wall density, normal-energy distribution and $\sin^2\theta$ angular law, where $\theta$ is measured from the surface normal. Further assertions cover a Druyvesteyn distribution, unequal normal and transverse temperatures, and a radio-frequency ripple. Monte Carlo flights test the fractions reaching the bottom of a trench with depth-to-width ratio $A$, and a barrier integral tests the tunnelling exponent. The output shows the median angle of the transmitted electrons opening from 19.3° at the sheath edge to 45.0° at the wall. For $A=2$, the direct electron fraction at the bottom is 0.236, against 0.547 if edge directions were kept. The trajectory value of the wall density is about 3% below the formula, within the asserted 4%, mainly because a midpoint sum treats the slowest electrons coarsely. The printed limit of 0.191 for sidewall reflection is valid but looser than the limit 0.15 obtained by counting first reflections.

## Check in Python

```python
# Result under test: a retarding planar collisionless sheath passes Maxwellian
# electrons to an absorbing wall as a half-Maxwellian of the SAME temperature
# and the SAME cosine-law angular spread; only the amplitude falls, by exp(-V/T).
# Symbols: T electron temperature (eV), V sheath drop (V), eta = V/T,
# eps / k = normal energy at sheath edge / at wall in units of T,
# A = trench depth/width, U = potential of trench bottom above its mouth (V).
# Trajectory units: energy T, length = sheath thickness, mass = electron mass.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfc, gamma, i0

# ---------------- inputs (rough typical values of an argon etch plasma) -------
T = 3.0                 # eV
n_edge = 1e17           # m^-3
ion_mass = 39.948 * sc.atomic_mass
T_ion = 0.05            # eV, transverse ion temperature
pressure_mTorr, T_gas = 10.0, 300.0
sigma_e, sigma_i = 1.5e-19, 1e-18   # m^2, rough collision cross sections
width, depth, t_ox = 250e-9, 500e-9, 5e-9
barrier, mass_ox, eps_ox = 3.1, 0.42, 3.9
f_rf, V_ripple = 13.56e6, 6.0
E_exc, T_tail = 11.6, 2.0           # eV, tail depletion model
R_wall = 0.2                        # electron reflection at sidewalls
A = depth / width
e, me = sc.e, sc.m_e

# ---------------- sheath parameters ------------------------------------------
eta = 0.5 * np.log(ion_mass / (2 * np.pi * me))
V = eta * T
debye = np.sqrt(sc.epsilon_0 * T / (n_edge * e))
thick = np.sqrt(2) / 3 * debye * (2 * eta) ** 0.75
v_th = np.sqrt(e * T / me)
tau0 = thick / v_th
u_bohm = np.sqrt(e * T / ion_mass)
J_ion = e * n_edge * u_bohm         # A/m^2


def fly(eps, dt, t_end, ripple=0.0, omega=0.0, phase=0.0):
    """Newton's equation in the potential energy drop(t)*x^(4/3), 0<x<1.
    Returns normal energy on first arrival at the wall (nan if reflected)."""
    x = np.zeros_like(eps)
    v = np.sqrt(2 * eps)
    k = np.full_like(eps, np.nan)

    def acc(x, t):
        drop = eta + ripple * np.sin(omega * t + phase)
        return -4 / 3 * drop * np.cbrt(np.maximum(x, 0))

    a = acc(x, 0.0)
    for i in range(int(round(t_end / dt))):
        v = v + 0.5 * dt * a
        x = x + dt * v
        a = acc(x, (i + 1) * dt)
        v = v + 0.5 * dt * a
        new = (x >= 1) & np.isnan(k)
        if new.any():
            k[new] = np.maximum(0.5 * v[new]**2 - a[new] * (x[new] - 1), 0)
    return k


# ---------------- static sheath: trajectories against the claims -------------
h = eta / 1200                      # cell boundary placed at the threshold
eps_all = (np.arange(int((eta + 16) / h)) + 0.5) * h
k_all = fly(eps_all, 5e-4, 1.5)
hit = ~np.isnan(k_all)
eps, k = eps_all[hit], k_all[hit]
w = np.exp(-eps) * h                # share of the entering flux
flux_frac = w.sum()
p = w / flux_frac
energy_err = np.max(np.abs(k - (eps - eta)))
assert energy_err < 3e-3            # time-step error of the integrator
assert abs(flux_frac / np.exp(-eta) - 1) < 5e-3
mean_k = (p * k).sum()
assert abs(mean_k - 1) < 5e-3
for cut in (0.5, 1.0, 2.0, 4.0):
    assert abs(p[k > cut].sum() - np.exp(-cut)) < 5e-3
# wall density; midpoint sum of 1/sqrt(k) has an error of about 2 percent
dens = (w / np.sqrt(2 * np.maximum(k, 1e-9))).sum() / np.sqrt(2 * np.pi)
assert abs(dens / (0.5 * np.exp(-eta)) - 1) < 0.04
# electron flux at the wall balances the Bohm ion flux
flux_e = n_edge * v_th / np.sqrt(2 * np.pi) * flux_frac
assert abs(flux_e / (n_edge * u_bohm) - 1) < 0.01

c_dru = (gamma(1.25) / gamma(0.75) / 1.5) ** 2   # same mean energy 1.5 T
root_c = np.sqrt(c_dru)
ratio = 0.5                                     # T_perp / T_z
within30 = {}
for deg in (10, 30, 45, 60, 80):
    t2 = np.tan(np.radians(deg)) ** 2
    s2 = np.sin(np.radians(deg)) ** 2
    inside = (p * -np.expm1(-k * t2)).sum()
    assert abs(inside - s2) < 5e-3
    up = (p * np.exp(-eps * t2)).sum()          # same electrons at the edge
    assert abs(up - np.exp(-eta * t2) * (1 - s2)) < 5e-3
    # isotropic but non-Maxwellian entering electrons
    full = erfc(root_c * eps)
    dru = (full - erfc(root_c * (eps + k * t2))).sum() / full.sum()
    assert abs(dru - s2) < 8e-3
    # unequal temperatures: spread fixed by their ratio, not by the sheath
    bi = (p * np.exp(-k * t2 / ratio)).sum()
    assert abs(bi - 1 / (1 + t2 / ratio)) < 5e-3
    if deg == 30:
        within30 = dict(wall=inside, edge=1 - up, dru=dru, bi=1 - bi)


def outside_edge(th):
    return np.exp(-eta * np.tan(th) ** 2) * np.cos(th) ** 2


med_edge = np.degrees(brentq(lambda th: outside_edge(th) - 0.5, 0.01, 1.5))
med_wall = np.degrees(brentq(
    lambda th: (p * np.exp(-k * np.tan(th) ** 2)).sum() - 0.5, 0.01, 1.5))
assert abs(med_wall - 45) < 0.5
one_edge = np.degrees(np.arctan(np.sqrt(1 / (eta + 1))))
one_wall = np.degrees(np.arctan(1.0))

# ---------------- slowly varying sheath --------------------------------------
omega = 2 * np.pi * f_rf * tau0
h2 = eta / 400
e1 = (np.arange(int((eta + 16) / h2)) + 0.5) * h2
ph = np.arange(16) * 2 * np.pi / 16
ee, pp = [q.ravel() for q in np.meshgrid(e1, ph)]
k_rf = fly(ee, 1e-3, 1.5, V_ripple / T, omega, pp)
ok = ~np.isnan(k_rf)
w_rf = np.exp(-ee[ok]) * h2 / len(ph)
gain_rf = w_rf.sum() / np.exp(-eta)
mean_rf = (w_rf * k_rf[ok]).sum() / w_rf.sum()
assert abs(gain_rf / i0(V_ripple / T) - 1) < 0.03
assert abs(mean_rf - 1) < 0.03


# ---------------- trench: direct arrival at the bottom -----------------------
def reach(E_in, T_perp, gain):
    """Fraction reaching the bottom for normal entry energy E_in (eV) and
    normal energy gain (eV) in a uniform field between mouth and bottom."""
    b = (np.sqrt(E_in) + np.sqrt(E_in + gain)) / (2 * A * np.sqrt(T_perp))
    return erf(b) + np.expm1(-b * b) / (b * np.sqrt(np.pi))


def electron_fraction(U, offset=0.0):
    return quad(lambda q: np.exp(-q) * reach(offset + q * T, T, U),
                0, np.inf)[0]


rng = np.random.default_rng(7)
N = 400000


def monte_carlo(E_in, T_perp, gain):
    vz = np.sqrt(2 * E_in)
    vx = rng.normal(0, np.sqrt(T_perp), N)
    if gain == 0:
        t = A / vz
    else:
        a = gain / A
        t = (-vz + np.sqrt(vz**2 + 2 * a * A)) / a
    x = rng.random(N) + vx * t
    return np.mean((x > 0) & (x < 1))


frac_true = electron_fraction(0.0)
frac_belief = electron_fraction(0.0, V)
E_ion = V + T / 2
frac_ion = reach(E_ion, T_ion, 0.0)
assert abs(frac_true - (np.sqrt(1 + A * A) - A)) < 1e-6
draw = rng.exponential(T, N)
mc_true = monte_carlo(draw, T, 0)
assert abs(mc_true - frac_true) < 0.004         # sampling error
assert abs(monte_carlo(draw + V, T, 0) - frac_belief) < 0.004
assert abs(monte_carlo(draw, T, 5.0) - electron_fraction(5.0)) < 0.004
assert abs(monte_carlo(np.full(N, E_ion), T_ion, -5.0)
           - reach(E_ion, T_ion, -5.0)) < 0.004

# ---------------- oxide stress with Fowler-Nordheim tunnelling ----------------
phi = barrier * e
fn_a = e**3 / (8 * np.pi * sc.h * phi * mass_ox)
fn_b = 8 * np.pi * np.sqrt(2 * mass_ox * me) * phi**1.5 / (3 * sc.h * e)
F_test = 1e9                                    # V/m
wkb = quad(lambda s: 2 * np.sqrt(2 * mass_ox * me * phi * (1 - s)) / sc.hbar
           * phi / (e * F_test), 0, 1)[0]
assert abs(wkb / (fn_b / F_test) - 1) < 1e-6


def J_fn(U):
    F = U / t_ox
    return fn_a * F**2 * np.exp(-fn_b / F)


def J_net(U):
    return J_ion * (reach(E_ion, T_ion, -U) - electron_fraction(U))


U_ox = brentq(lambda U: J_net(U) - J_fn(U), 0.5, 9.0)
assert U_ox > barrier                           # triangular barrier applies
F_ox = U_ox / t_ox
charge = eps_ox * sc.epsilon_0 * F_ox
t_charge = charge / J_net(0.0)

# ---------------- neglected effects -------------------------------------------
n_gas = pressure_mTorr * 1e-3 * sc.torr / (sc.k * T_gas)
mfp_e, mfp_i = 1 / (n_gas * sigma_e), 1 / (n_gas * sigma_i)
missing = 0.5 * erfc(np.sqrt(eta))
E = np.linspace(0, 80, 40001)


def tail_model(x):
    return np.where(x < E_exc, np.exp(-x / T),
                    np.exp(-E_exc / T - (x - E_exc) / T_tail))


def wall_moment(F, drop, power):
    return np.sum(E**power * F(E + drop)) * (E[1] - E[0])


def maxwell(x):
    return np.exp(-x / T)


mean_max = wall_moment(maxwell, V, 2) / wall_moment(maxwell, V, 1)
assert abs(mean_max - 2 * T) < 1e-3
target = wall_moment(maxwell, V, 1)
V_tail = brentq(lambda q: wall_moment(tail_model, q, 1) - target, 5, 20)
mean_tail = wall_moment(tail_model, V_tail, 2) / wall_moment(
    tail_model, V_tail, 1)


def druyvesteyn(x):
    return np.exp(-c_dru * (x / T) ** 2)


mean_dru = wall_moment(druyvesteyn, V, 2) / wall_moment(druyvesteyn, V, 1)

# ---------------- report -------------------------------------------------------
print(f"Electron temperature T: {T:.1f} eV; edge density {n_edge/1e6:.1e} cm^-3")
print(f"Floating sheath drop V: {V:.2f} V; V/T = {eta:.3f}")
print(f"Debye length: {debye*1e6:.1f} um; Child-law sheath thickness {thick*1e6:.0f} um")
print(f"Transmitted flux fraction, trajectories: {flux_frac:.5f}")
print(f"Transmitted flux fraction, exp(-V/T): {np.exp(-eta):.5f}")
print(f"Wall density / n0, trajectories: {dens:.5f}")
print(f"Wall density / n0, exp(-V/T)/2: {0.5*np.exp(-eta):.5f}")
print(f"Mean normal energy of wall flux, trajectories: {mean_k*T:.3f} eV")
print(f"Mean total energy of wall flux, Maxwellian: {mean_max:.3f} eV")
print(f"Flux within 30 deg at wall, trajectories: {within30['wall']:.4f}")
print(f"Same electrons within 30 deg at edge: {within30['edge']:.4f}")
print(f"Within 30 deg at wall, Druyvesteyn: {within30['dru']:.4f}")
print(f"Within 30 deg at wall, T_perp/T_z={ratio}: {within30['bi']:.4f}")
print(f"Median angle at wall, trajectories: {med_wall:.1f} deg")
print(f"Median angle of same electrons at edge: {med_edge:.1f} deg")
print(f"One electron, k = eps_perp = T: edge {one_edge:.1f} deg, "
      f"wall {one_wall:.1f} deg")
print(f"Trench width {width*1e9:.0f} nm, depth {depth*1e9:.0f} nm, A = {A:.1f}")
print(f"Electron fraction at bottom, true: {frac_true:.4f}")
print(f"Electron fraction at bottom, Monte Carlo: {mc_true:.4f}")
print(f"Electron fraction at bottom, collimation belief: {frac_belief:.4f}")
print(f"Ion entry energy {E_ion:.2f} eV, transverse T_ion {T_ion:.2f} eV")
print(f"Ion fraction at bottom: {frac_ion:.4f}")
print(f"Ion current density: {J_ion*0.1:.2f} mA/cm2")
print(f"Initial net current at bottom, true: {J_net(0.0)*0.1:.2f} mA/cm2")
print(f"Initial net current, collimation belief: "
      f"{J_ion*(frac_ion-frac_belief)*0.1:.2f} mA/cm2")
print(f"Oxide {t_ox*1e9:.0f} nm, barrier {barrier} eV, mass {mass_ox} m_e, "
      f"permittivity {eps_ox}")
print(f"Tunnelling constant B: {fn_b*1e-8:.0f} MV/cm")
print(f"Steady bottom potential U: {U_ox:.2f} V")
print(f"Steady oxide field: {F_ox*1e-8:.2f} MV/cm")
print(f"Steady tunnelling current: {J_fn(U_ox)*0.1:.2f} mA/cm2")
print(f"Electron fraction at bottom at steady U: {electron_fraction(U_ox):.4f}")
print(f"Ion fraction at bottom at steady U: {reach(E_ion, T_ion, -U_ox):.4f}")
print(f"Oxide surface charge: {charge*100:.2f} uC/cm2")
print(f"Charging time at initial rate: {t_charge*1e3:.2f} ms")
print(f"Gas: {pressure_mTorr:.0f} mTorr, {T_gas:.0f} K; cross sections "
      f"e {sigma_e:.1e}, ion {sigma_i:.1e} m^2")
print(f"Electron mean free path {mfp_e*1e3:.1f} mm; "
      f"thickness/path {thick/mfp_e:.4f}")
print(f"Ion mean free path {mfp_i*1e3:.2f} mm; "
      f"thickness/path {thick/mfp_i:.4f}")
print(f"Trench width / Debye length: {width/debye:.4f}")
print(f"Missing backward tail at edge, share of density: {missing:.5f}")
print(f"RF {f_rf/1e6:.2f} MHz, ripple {V_ripple:.0f} V; "
      f"omega*thickness/v_th = {omega:.4f}")
print(f"RF flux gain at fixed mean drop: trajectories {gain_rf:.3f}, I0 {i0(V_ripple/T):.3f}")
print(f"RF mean normal energy of wall flux: {mean_rf*T:.3f} eV")
print(f"Depleted tail: {T_tail:.1f} eV above {E_exc:.1f} eV")
print(f"Depleted tail: sheath drop {V_tail:.2f} V, "
      f"mean total wall energy {mean_tail:.2f} eV")
print(f"Druyvesteyn, same V: mean total wall energy {mean_dru:.2f} eV")
print(f"Sidewall reflection {R_wall}: bottom fraction rises by at most "
      f"{R_wall*(1-frac_true)/(1-R_wall):.3f}")
print("OK")
```

Printed output:

```
Electron temperature T: 3.0 eV; edge density 1.0e+11 cm^-3
Floating sheath drop V: 14.04 V; V/T = 4.679
Debye length: 40.7 um; Child-law sheath thickness 103 um
Transmitted flux fraction, trajectories: 0.00929
Transmitted flux fraction, exp(-V/T): 0.00929
Wall density / n0, trajectories: 0.00452
Wall density / n0, exp(-V/T)/2: 0.00464
Mean normal energy of wall flux, trajectories: 3.001 eV
Mean total energy of wall flux, Maxwellian: 6.000 eV
Flux within 30 deg at wall, trajectories: 0.2501
Same electrons within 30 deg at edge: 0.8423
Within 30 deg at wall, Druyvesteyn: 0.2502
Within 30 deg at wall, T_perp/T_z=0.5: 0.4001
Median angle at wall, trajectories: 45.0 deg
Median angle of same electrons at edge: 19.3 deg
One electron, k = eps_perp = T: edge 22.8 deg, wall 45.0 deg
Trench width 250 nm, depth 500 nm, A = 2.0
Electron fraction at bottom, true: 0.2361
Electron fraction at bottom, Monte Carlo: 0.2352
Electron fraction at bottom, collimation belief: 0.5465
Ion entry energy 15.54 eV, transverse T_ion 0.05 eV
Ion fraction at bottom: 0.9360
Ion current density: 4.31 mA/cm2
Initial net current at bottom, true: 3.02 mA/cm2
Initial net current, collimation belief: 1.68 mA/cm2
Oxide 5 nm, barrier 3.1 eV, mass 0.42 m_e, permittivity 3.9
Tunnelling constant B: 242 MV/cm
Steady bottom potential U: 4.93 V
Steady oxide field: 9.86 MV/cm
Steady tunnelling current: 2.61 mA/cm2
Electron fraction at bottom at steady U: 0.3253
Ion fraction at bottom at steady U: 0.9299
Oxide surface charge: 3.40 uC/cm2
Charging time at initial rate: 1.13 ms
Gas: 10 mTorr, 300 K; cross sections e 1.5e-19, ion 1.0e-18 m^2
Electron mean free path 20.7 mm; thickness/path 0.0050
Ion mean free path 3.11 mm; thickness/path 0.0331
Trench width / Debye length: 0.0061
Missing backward tail at edge, share of density: 0.00111
RF 13.56 MHz, ripple 6 V; omega*thickness/v_th = 0.0120
RF flux gain at fixed mean drop: trajectories 2.282, I0 2.280
RF mean normal energy of wall flux: 2.999 eV
Depleted tail: 2.0 eV above 11.6 eV
Depleted tail: sheath drop 11.60 V, mean total wall energy 4.00 eV
Druyvesteyn, same V: mean total wall energy 2.16 eV
Sidewall reflection 0.2: bottom fraction rises by at most 0.191
OK
```
